# The closed contour with an imaginary branch and the Langreth rules: a numerical check

```python
"""
Result under test: averages after a quench follow from a contour that runs
0 -> T -> 0 -> -i*beta, and contour convolutions c = int_C a b obey
  c^<> = a^R.b^<> + a^<>.b^A + a^right * b^left,   c^R = a^R.b^R,  c^A = a^A.b^A,
  c^right = a^R.b^right + a^right * b^M,  c^left = a^left.b^A + a^M * b^left,
  c^M = a^M * b^M,
with "." = int_0^inf dt and "*" = -i int_0^beta dtau.  'right' has a real first
and a vertical second argument, 'left' the reverse, 'M' two vertical arguments.
Products of contour functions are tested on density and pair correlators.
Energies are in eV, internal times in hbar/eV, vertical points are z = -i*tau.
A kernel is a function k(kind, z, z') with kind '>' or '<'.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm

HBAR = constants.hbar / constants.e * 1e15            # eV fs
X, W = np.polynomial.legendre.leggauss(200)


def quadrature(f, lo, hi):
    half = (hi - lo) / 2
    return half * np.sum(W * f(lo + half * (X + 1)))


def scalar(value):
    return complex(np.squeeze(value))


def depth(z):
    return -complex(z).imag


def jump(k, z, zp):
    return k('>', z, zp) - k('<', z, zp)


# ---------- the derived convolution rules: (horizontal part, vertical part)
def vertical_part(a, b, z1, z2, beta):
    t1, t2 = depth(z1), depth(z2)
    cuts = sorted({0.0, t1, t2, beta})
    total = 0
    for lo, hi in zip(cuts[:-1], cuts[1:]):
        mid = (lo + hi) / 2
        ka = '>' if t1 > mid else '<'
        kb = '>' if mid > t2 else '<'
        total += quadrature(
            lambda s: a(ka, z1, -1j * s) * b(kb, -1j * s, z2), lo, hi)
    return -1j * total


def langreth(comp, a, b, z1, z2, beta):
    if comp in ('R', 'A'):
        lo, hi = (z2, z1) if comp == 'R' else (z1, z2)
        return np.array([quadrature(
            lambda s: jump(a, z1, s) * jump(b, s, z2), lo, hi), 0])
    horizontal = 0
    if comp in ('<', '>', 'right'):
        kind = '<' if comp == 'right' else comp
        horizontal += quadrature(
            lambda s: jump(a, z1, s) * b(kind, s, z2), 0, z1)
    if comp in ('<', '>', 'left'):
        kind = '>' if comp == 'left' else comp
        horizontal -= quadrature(
            lambda s: a(kind, z1, s) * jump(b, s, z2), 0, z2)
    return np.array([horizontal, vertical_part(a, b, z1, z2, beta)])


def component(c, comp, z1, z2):
    """Component of a contour function, straight from its definition."""
    if comp in ('<', '>'):
        return scalar(c(comp, z1, z2))
    if comp in ('R', 'A'):
        return (1 if comp == 'R' else -1) * scalar(jump(c, z1, z2))
    if comp == 'M':
        return scalar(c('>' if depth(z1) > depth(z2) else '<', z1, z2))
    return scalar(c('<' if comp == 'right' else '>', z1, z2))


def cases(t_late, t_early, beta):
    u, v = -0.3j * beta, -0.7j * beta
    return [('>', t_late, t_early), ('<', t_late, t_early),
            ('>', t_early, t_late), ('<', t_early, t_late),
            ('R', t_late, t_early), ('A', t_early, t_late),
            ('right', t_late, u), ('left', u, t_late),
            ('M', u, v), ('M', v, u)]


# ---------- direct integration along the contour, arbitrary smooth kernels
def contour_convolution(a, b, turn, beta):
    def position(z, late):
        if depth(z) > 0:
            return 2 * turn + depth(z)
        return 2 * turn - z if late else z

    def c(kind, z1, z2):
        s1, s2 = position(z1, kind == '>'), position(z2, kind == '<')
        cuts = sorted({0.0, turn, 2 * turn, 2 * turn + beta, s1, s2})
        total = 0
        for lo, hi in zip(cuts[:-1], cuts[1:]):
            mid = (lo + hi) / 2
            if mid < turn:
                path, slope = (lambda s: s), 1
            elif mid < 2 * turn:
                path, slope = (lambda s: 2 * turn - s), -1
            else:
                path, slope = (lambda s: -1j * (s - 2 * turn)), -1j
            ka = '>' if s1 > mid else '<'
            kb = '>' if mid > s2 else '<'
            total += slope * quadrature(
                lambda s: a(ka, z1, path(s)) * b(kb, path(s), z2), lo, hi)
        return total
    return c


def kernel_a(kind, z, zp):
    if kind == '>':
        return np.cos(0.7 * z + 0.3 * zp) + 0.2j * z * zp
    return np.exp(0.4j * z - 0.9j * zp) + 0.1 * zp**2


def kernel_b(kind, z, zp):
    if kind == '>':
        return np.sin(1.1 * z - 0.5 * zp) + 0.3j
    return np.cos(0.8 * z * 1j) * np.exp(0.2j * zp) - 0.4 * z


beta_test = 1.5
direct = contour_convolution(kernel_a, kernel_b, 2.5, beta_test)
error_direct = 0
for comp, z1, z2 in cases(1.9, 0.8, beta_test):
    parts = langreth(comp, kernel_a, kernel_b, z1, z2, beta_test)
    error_direct = max(error_direct,
                       abs(parts.sum() - component(direct, comp, z1, z2)))
assert error_direct < 1e-10


# ---------- exact propagators of independent electrons after a quench
class Electrons:
    def __init__(self, h_before, h_after, beta):
        self.e0, self.q0 = np.linalg.eigh(h_before)
        self.e1, self.q1 = np.linalg.eigh(h_after)
        self.filled = 1 / (np.exp(beta * self.e0) + 1)
        self.empty = 1 / (np.exp(-beta * self.e0) + 1)

    def amplitude(self, site, z, creation):
        z = np.atleast_1d(z).astype(complex)
        if np.any(z.imag != 0):
            sign = 1j if creation else -1j
            return self.q0[site] * np.exp(sign * np.outer(z, self.e0))
        rows = self.q1[site] * np.exp(-1j * np.outer(z, self.e1))
        rows = rows @ (self.q1.T @ self.q0)
        return rows.conj() if creation else rows

    def kernel(self, i, j):
        def k(kind, z, zp):
            weight = 1j * self.filled if kind == '<' else -1j * self.empty
            left = self.amplitude(i, z, False) * weight
            return (left @ self.amplitude(j, zp, True).T).ravel()
        return k


kT = 0.1
beta = 1 / kT
V, hop, n_chain = 0.5, 1.0, 80
level_before, level_after = -0.5, 0.5


def level_and_bath(n):
    chain = hop * (np.eye(n, k=1) + np.eye(n, k=-1))
    hs = []
    for level in (level_before, level_after):
        h = np.zeros((n + 1, n + 1))
        h[1:, 1:] = chain
        h[0, 0] = level
        h[0, 1] = h[1, 0] = V
        hs.append(h)
    full, bath = Electrons(*hs, beta), Electrons(chain, chain, beta)
    g = bath.kernel(0, 0)
    return full, (lambda kind, z, zp: V * g(kind, z, zp))


full, Vg = level_and_bath(n_chain)
G_dd, G_d1 = full.kernel(0, 0), full.kernel(0, 1)
error_exact = 0
for comp, z1, z2 in cases(3 / HBAR, 1.2 / HBAR, beta):
    parts = langreth(comp, G_dd, Vg, z1, z2, beta)
    error_exact = max(error_exact,
                      abs(parts.sum() - component(G_d1, comp, z1, z2)))
assert error_exact < 1e-8
t_probe = 2 / HBAR
assert abs(scalar(G_dd('<', t_probe, -1j * beta))
           + scalar(G_dd('>', t_probe, 0.0))) < 1e-10


def occupation(t_fs):
    t = t_fs / HBAR
    return (-1j * scalar(G_dd('<', t, t))).real


rows = []
for t_fs in (0.5, 1, 2, 5, 10, 20):
    t = t_fs / HBAR
    horizontal, vertical = langreth('<', G_dd, Vg, t, t, beta)
    step = 1e-3
    exact = (occupation(t_fs + step) - occupation(t_fs - step)) / (2 * step)
    unit = 2 * V / HBAR
    by_rule = unit * (horizontal + vertical).real
    assert abs(exact - by_rule) < 1e-5     # finite-difference error of exact
    rows.append((t_fs, occupation(t_fs), exact, by_rule,
                 unit * horizontal.real, abs(vertical)))
start = langreth('<', G_dd, Vg, 0.0, 0.0, beta)
bond_exact = scalar(G_d1('<', 0.0, 0.0)) / 1j
assert abs(start[0]) < 1e-14 and abs(start[1] / 1j - bond_exact) < 1e-8
memory_chain = rows[-1][-1] / abs(start[1])
assert memory_chain < 1e-2
assert max(abs(r[3] - r[4]) for r in rows) > 1e-2

small, Vg_small = level_and_bath(1)
G_small = small.kernel(0, 0)
memory_small = max(
    abs(vertical_part(G_small, Vg_small, t, t, beta))
    for t in np.linspace(20, 30, 81) / HBAR)
memory_small /= abs(vertical_part(G_small, Vg_small, 0.0, 0.0, beta))
assert memory_small > 0.5

# ---------- two sites with spin in Fock space: modes are site + 2*spin
lower, parity, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
c = []
for mode in range(4):
    op = np.eye(1)
    for place in range(4):
        op = np.kron(op, parity if place < mode else
                     lower if place == mode else one)
    c.append(op)


def second_quantized(h):
    return sum(h[i, j] * c[i + 2 * s].T @ c[j + 2 * s]
               for i in range(2) for j in range(2) for s in range(2))


pair_hop, tilt = 0.5, 1.0
h_before = np.array([[-tilt / 2, -pair_hop], [-pair_hop, tilt / 2]])
h_after = np.array([[tilt / 2, -pair_hop], [-pair_hop, -tilt / 2]])

# All operators are taken to the eigenbasis of the initial Hamiltonian, so that
# imaginary-time factors act element by element and no large terms cancel.
E0, basis = np.linalg.eigh(second_quantized(h_before))
c = [basis.T @ op @ basis for op in c]
H0, H1 = np.diag(E0), second_quantized(h_after)
weights = np.exp(-beta * (E0 - E0.min()))
weights /= weights.sum()
density = [c[i].T @ c[i] + c[i + 2].T @ c[i + 2] for i in range(2)]
repulsion = sum(c[i].T @ c[i] @ c[i + 2].T @ c[i + 2] for i in range(2))


def thermal(H):
    r = expm(-beta * H)
    return r / np.trace(r)


def heisenberg(O, z, H_after=H1):
    if depth(z) > 0:
        return O * np.exp(depth(z) * (E0[:, None] - E0[None, :]))
    return expm(1j * z * H_after) @ O @ expm(-1j * z * H_after)


def mean(O):
    return np.sum(weights * np.diag(O))


# first-order response to the repulsion, from the three contour branches
t_response_fs = 2.0
t_r = t_response_fs / HBAR
n_t = heisenberg(density[0], t_r)


def commutator_mean(s):
    w_s = heisenberg(repulsion, s)
    return mean(n_t @ w_s - w_s @ n_t)


slope_horizontal = (-1j * quadrature(
    lambda ss: np.array([commutator_mean(s) for s in ss]), 0, t_r)).real
slope_vertical = -quadrature(
    lambda ss: np.array([mean(heisenberg(repulsion, -1j * s) @ n_t)
                         - mean(repulsion) * mean(n_t) for s in ss]),
    0, beta).real


def exact_density(u_before, u_after):
    state = thermal(H0 + u_before * repulsion)
    O = heisenberg(density[0], t_r, H1 + u_after * repulsion)
    return np.trace(state @ O).real


du = 1e-4
slope_exact = (exact_density(du, du) - exact_density(-du, -du)) / (2 * du)
slope_sudden = (exact_density(0, du) - exact_density(0, -du)) / (2 * du)
assert abs(slope_horizontal + slope_vertical - slope_exact) < 1e-5
assert abs(slope_horizontal - slope_sudden) < 1e-5
assert abs(slope_vertical) > 1e-2

# product rules against many-body correlators (no repulsion)
dimer = Electrons(h_before, h_after, beta)
G12, G21 = dimer.kernel(0, 1), dimer.kernel(1, 0)
ta, tb = 3 / HBAR, 1.2 / HBAR
n1, n2 = heisenberg(density[0], ta), heisenberg(density[1], tb)
chi_exact = -1j * mean(n1 @ n2 - n2 @ n1)
chi_rule = -2j * (component(G12, 'R', ta, tb) * component(G21, '<', tb, ta)
                  + component(G12, '<', ta, tb) * component(G21, 'A', tb, ta))
assert abs(chi_exact - chi_rule) < 1e-10 and abs(chi_exact) > 1e-3
pair1 = heisenberg(c[2] @ c[0], ta)
pair2 = heisenberg((c[3] @ c[1]).T, tb)
pair_exact = -1j * mean(pair1 @ pair2 - pair2 @ pair1)
pair_rule = 1j * (component(G12, 'R', ta, tb) * component(G12, '<', ta, tb)
                  + component(G12, '>', ta, tb) * component(G12, 'R', ta, tb))
assert abs(pair_exact - pair_rule) < 1e-10 and abs(pair_exact) > 1e-3


def connected(later, earlier):
    return -1j * (mean(later @ earlier) - mean(later) * mean(earlier))


zu, zv = -0.3j * beta, -0.7j * beta
for kind, z1, z2 in (('>', ta, tb), ('<', ta, tb), ('<', ta, zu),
                     ('>', zu, ta), ('<', zu, zv), ('>', zv, zu)):
    A, B = heisenberg(density[0], z1), heisenberg(density[1], z2)
    exact = connected(A, B) if kind == '>' else connected(B, A)
    other = '<' if kind == '>' else '>'
    rule = -2j * scalar(G12(kind, z1, z2)) * scalar(G21(other, z2, z1))
    assert abs(exact - rule) < 1e-9
    P, Q = heisenberg(c[2] @ c[0], z1), heisenberg((c[3] @ c[1]).T, z2)
    exact = -1j * mean(P @ Q if kind == '>' else Q @ P)
    assert abs(exact - 1j * scalar(G12(kind, z1, z2))**2) < 1e-9


# ---------- forward branch only: one electron on two sites, Gaussian tilt
def forward_only(width_fs, steps=4000):
    width = width_fs / HBAR
    dt = 12 * width / steps
    times = -6 * width + dt * (np.arange(steps) + 0.5)
    h = np.zeros((steps, 2, 2))
    h[:, 0, 0] = tilt / 2 * np.exp(-(times / width)**2)
    h[:, 1, 1] = -h[:, 0, 0]
    h[:, 0, 1] = h[:, 1, 0] = -pair_hop
    e, q = np.linalg.eigh(h)
    u = (q * np.exp(-1j * e * dt)[:, None, :]) @ q.transpose(0, 2, 1)
    ground = np.array([1, 1]) / np.sqrt(2)
    psi = ground.astype(complex)
    for k in range(steps // 2):
        psi = u[k] @ psi
    bra = ground.astype(complex)
    for k in range(steps - 1, steps // 2 - 1, -1):
        bra = bra @ u[k]
    return abs(psi[0])**2, bra[0] * psi[0] / (bra @ psi), abs(bra @ psi)


fast_fs, slow_fs = 1.0, 20.0
fast, slow = forward_only(fast_fs), forward_only(slow_fs)
assert abs(fast[0] - fast[1]) > 0.05 and fast[2] < 0.99
assert abs(slow[0] - slow[1]) < 1e-5 and abs(slow[2] - 1) < 1e-5

# ---------- printed numbers
print(f"hbar = {HBAR:.6f} eV fs")
print(f"largest error, rules vs contour integral: {error_direct:.1e}")
print(f"largest error, rules vs exact G_d1: {error_exact:.1e}")
print("FORWARD BRANCH ONLY (one electron, two sites)")
print(f"hopping {pair_hop} eV, peak tilt {tilt} eV (site 1 minus site 2)")
for name, w_fs, r in (("fast", fast_fs, fast), ("slow", slow_fs, slow)):
    print(f"{name} pulse, width {w_fs} fs: |<Phi|U|Phi>| = {r[2]:.6f}")
    print(f"  true n_1 at pulse centre = {r[0]:.6f}")
    print(f"  forward-only ratio = {r[1].real:.6f} {r[1].imag:+.6f} i")
print("FIRST ORDER IN REPULSION U (two sites with spin)")
print(f"kT = {kT} eV, hopping {pair_hop} eV, tilt {-tilt} -> {tilt} eV")
print(f"d n_1/dU at t = {t_response_fs} fs, in 1/eV:")
print(f"  horizontal branches   {slope_horizontal:+.6f}")
print(f"  vertical branch       {slope_vertical:+.6f}")
print(f"  sum                   {slope_horizontal + slope_vertical:+.6f}")
print(f"  exact, U always on    {slope_exact:+.6f}")
print(f"  exact, U on from t=0  {slope_sudden:+.6f}")
print("PRODUCT RULES (same two sites, U = 0, t = 3 fs, t' = 1.2 fs)")
print(f"density -i<[n1,n2]>: exact {chi_exact.real:+.6f},"
      f" rule {chi_rule.real:+.6f}")
print(f"pair correlator modulus: exact {abs(pair_exact):.6f},"
      f" rule {abs(pair_rule):.6f}")
print("LEVEL COUPLED TO CHAIN (spinless)")
print(f"V = {V} eV, chain hopping {hop} eV, {n_chain} sites, kT = {kT} eV")
print(f"level {level_before} -> {level_after} eV, mu = 0 eV")
print(f"n_d before the jump = {occupation(0):.6f}")
print(f"<c1^+ d> at t=0: exact {bond_exact.real:+.6f},"
      f" vertical term {(start[1] / 1j).real:+.6f}")
print("dn_d/dt in electrons/fs; last column |vertical part of G<_d1|")
print("t(fs)   n_d      exact     rule      no vert.  |vert.|")
for r in rows:
    print(f"{r[0]:5.1f} {r[1]:.5f} {r[2]:+.6f} {r[3]:+.6f}"
          f" {r[4]:+.6f} {r[5]:.2e}")
micro = constants.e * 1e15 * 1e6
print(f"particle current at {rows[1][0]} fs = {rows[1][3] * micro:.3f}"
      " microampere (times e)")
print(f"vertical part at 20 fs / at 0 fs, chain: {memory_chain:.2e}")
print(f"largest such ratio, 20-30 fs, one-site bath: {memory_small:.4f}")
print("success")
```

Printed output:

```
hbar = 0.658212 eV fs
largest error, rules vs contour integral: 5.0e-15
largest error, rules vs exact G_d1: 3.0e-15
FORWARD BRANCH ONLY (one electron, two sites)
hopping 0.5 eV, peak tilt 1.0 eV (site 1 minus site 2)
fast pulse, width 1.0 fs: |<Phi|U|Phi>| = 0.853500
  true n_1 at pulse centre = 0.148402
  forward-only ratio = 0.017343 -0.173007 i
slow pulse, width 20.0 fs: |<Phi|U|Phi>| = 1.000000
  true n_1 at pulse centre = 0.146256
  forward-only ratio = 0.146256 -0.000000 i
FIRST ORDER IN REPULSION U (two sites with spin)
kT = 0.1 eV, hopping 0.5 eV, tilt -1.0 -> 1.0 eV
d n_1/dU at t = 2.0 fs, in 1/eV:
  horizontal branches   -0.104302
  vertical branch       -0.256424
  sum                   -0.360725
  exact, U always on    -0.360725
  exact, U on from t=0  -0.104302
PRODUCT RULES (same two sites, U = 0, t = 3 fs, t' = 1.2 fs)
density -i<[n1,n2]>: exact -0.185775, rule -0.185775
pair correlator modulus: exact 0.653358, rule 0.653358
LEVEL COUPLED TO CHAIN (spinless)
V = 0.5 eV, chain hopping 1.0 eV, 80 sites, kT = 0.1 eV
level -0.5 -> 0.5 eV, mu = 0 eV
n_d before the jump = 0.868561
<c1^+ d> at t=0: exact -0.234510, vertical term -0.234510
dn_d/dt in electrons/fs; last column |vertical part of G<_d1|
t(fs)   n_d      exact     rule      no vert.  |vert.|
  0.5 0.80541 -0.235683 -0.235684 -0.192548 1.85e-01
  1.0 0.65874 -0.323850 -0.323850 -0.286808 9.68e-02
  2.0 0.37357 -0.220558 -0.220558 -0.192568 2.24e-02
  5.0 0.14134 -0.009549 -0.009549 -0.011259 1.92e-03
 10.0 0.13169 -0.000252 -0.000252 -0.000242 1.46e-05
 20.0 0.13144 -0.000000 -0.000000 +0.000000 6.49e-08
particle current at 1 fs = -51.887 microampere (times e)
vertical part at 20 fs / at 0 fs, chain: 2.77e-07
largest such ratio, 20-30 fs, one-site bath: 1.0000
success
```
